# Tunnel-Coupled Rashba Surface States of a Centrosymmetric Slab: a numerical check

```python
# Result under test: two opposite Rashba surface doublets of a centrosymmetric
# slab, coupled by tunnelling D, form doubly degenerate bands split by
#     2*sqrt(alpha^2 k^2 + D^2).
# alpha: Rashba parameter (eV angstrom); k: in-plane wavevector (1/angstrom);
# D: tunnelling matrix element (eV); tau: surface index; s: spin.
# Independent side: a continuum slab solved in a sine basis, with even potential
# and odd Rashba profile. Energies in eV, lengths in angstrom.
# Model values are round choices, not derived from a particular material.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

H2M = const.hbar**2 / (const.m_e * const.e) * 1e20   # hbar^2/m_e, eV angstrom^2
HARTREE = const.physical_constants["Hartree energy in eV"][0]
one = np.eye(2, dtype=complex)
px = np.array([[0, 1], [1, 0]], dtype=complex)
py = np.array([[0, -1j], [1j, 0]])
pz = np.diag([1.0 + 0j, -1.0])
pauli = [one, px, py, pz]
products = [np.kron(t, s) for t in pauli for s in pauli]  # index 4*tau + spin

# ---------- symmetry analysis of the four-state Hamiltonian ----------
U_pt = np.kron(px, 1j * py)
assert np.allclose(U_pt @ U_pt.conj(), -np.eye(4))
allowed = [i for i, g in enumerate(products)
           if np.allclose(U_pt @ g.conj() @ U_pt.conj().T, g)]
assert allowed == [0, 4, 8, 13, 14, 15]   # 1, tau_x, tau_y, tau_z s_i
for i in allowed[1:]:
    for j in allowed[1:]:
        anti = products[i] @ products[j] + products[j] @ products[i]
        assert np.allclose(anti, 2 * (i == j) * np.eye(4))

rng = np.random.default_rng(4)
for _ in range(20):
    raw = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
    raw = raw + raw.conj().T
    sym = (raw + U_pt @ raw.conj() @ U_pt.conj().T) / 2
    lev = np.linalg.eigvalsh(sym)
    d_vec = [np.trace(products[i] @ sym).real / 4 for i in allowed[1:]]
    assert abs(lev[1] - lev[0]) < 1e-10 and abs(lev[3] - lev[2]) < 1e-10
    assert abs(lev[2] - lev[1] - 2 * np.linalg.norm(d_vec)) < 1e-10

third = 2 * np.pi / 3
rot = np.array([[np.cos(third), -np.sin(third)],
                [np.sin(third), np.cos(third)]])
spin_rot = np.cos(third / 2) * one - 1j * np.sin(third / 2) * pz
# (matrix on states, antiunitary?, action on k)
generators = [
    (np.kron(px, one), False, -np.eye(2)),              # inversion
    (np.kron(one, 1j * py), True, -np.eye(2)),          # time reversal
    (np.kron(one, spin_rot), False, rot),               # threefold axis
    (np.kron(one, -1j * px), False, np.diag([-1.0, 1.0])),  # mirror x -> -x
]


def symmetry_constraints(order):
    """Rows vanish on Hamiltonian terms of the given order in k that are allowed."""
    rows = []
    for u, antiunitary, r in generators:
        action = np.zeros((16, 16))
        for a, g in enumerate(products):
            image = u @ (g.conj() if antiunitary else g) @ u.conj().T
            for b, h in enumerate(products):
                action[b, a] = np.trace(h @ image).real / 4
        full = action if order == 0 else np.kron(action, r)
        rows.append(full - np.eye(len(full)))
    return np.vstack(rows)


c0, c1 = symmetry_constraints(0), symmetry_constraints(1)
n_const = 16 - np.linalg.matrix_rank(c0, tol=1e-9)
n_linear = 32 - np.linalg.matrix_rank(c1, tol=1e-9)
assert n_const == 2 and n_linear == 1
tunnel_term = np.zeros(16)
tunnel_term[4] = 1
rashba_term = np.zeros((16, 2))
rashba_term[13, 1] = 1       # tau_z s_x k_y
rashba_term[14, 0] = -1      # -tau_z s_y k_x
assert np.allclose(c0 @ tunnel_term, 0)
assert np.allclose(c1 @ rashba_term.ravel(), 0)

# ---------- continuum slab: wells at both surfaces, barrier between ----------
well, barrier, mass_z = 6.0, 1.0, 0.5
b_film = 20.0
alpha, mass = 0.5, 0.7
k_ex, angle = 0.05, 0.7
n_basis = 160


def region(u1, u2, d, n):
    """Sine-basis matrix of the function equal to one for u1 < u < u2."""
    i = np.arange(1, n + 1)

    def primitive(p):
        return (u2 * np.sinc(p * u2 / d) - u1 * np.sinc(p * u1 / d)) / d
    return primitive(i[:, None] - i) - primitive(i[:, None] + i)


def slab(b, height=barrier, n=n_basis):
    d = b + 2 * well
    kinetic = H2M / (2 * mass_z) * (np.arange(1, n + 1) * np.pi / d)**2
    hz = np.diag(kinetic) + height * region(well, well + b, d, n)
    odd = region(well + b, d, d, n) - region(0, well, d, n)
    return hz, odd


def surface_pair(hz, odd):
    e, v = eigh(hz, subset_by_index=[0, 2])
    return (e[1] - e[0]) / 2, abs(v[:, 0] @ odd @ v[:, 1]), e


hz, odd = slab(b_film)
D, shape, e_slab = surface_pair(hz, odd)
lam = alpha / shape          # profile strength that gives the chosen alpha


def slab_levels(hz, odd, k, bias=0.0):
    rashba = k * (np.sin(angle) * px - np.cos(angle) * py)
    h = np.kron(hz + bias * odd, one) + lam * np.kron(odd, rashba)
    return eigh(h, eigvals_only=True, subset_by_index=[0, 3])


def split(a, k, tunnel):
    return 2 * np.sqrt((a * k)**2 + tunnel**2)


for k in (0.01, 0.03, k_ex):
    lev = slab_levels(hz, odd, k)
    assert abs(lev[1] - lev[0]) < 1e-9 and abs(lev[3] - lev[2]) < 1e-9
    # distant slab levels, absent from the four-state model, set this tolerance
    assert abs((lev[2] - lev[1]) / split(alpha, k, D) - 1) < 0.03
lev_ex = slab_levels(hz, odd, k_ex)
split_ex = split(alpha, k_ex, D)
split_slab = lev_ex[2] - lev_ex[1]
common_shift = lev_ex.mean() - e_slab[:2].mean()

# weak coupling: both energies small against the distance to other levels
hz30, odd30 = slab(30.0)
D30, shape30, _ = surface_pair(hz30, odd30)
k30 = D30 / (lam * shape30)
lev30 = slab_levels(hz30, odd30, k30)
assert abs((lev30[2] - lev30[1]) / split(lam * shape30, k30, D30) - 1) < 0.01

# basis convergence of the tunnelling element and of the full splitting
hz_s, odd_s = slab(b_film, n=80)
D_small = surface_pair(hz_s, odd_s)[0]
lev_small = slab_levels(hz_s, odd_s, k_ex)
shift_D = abs(D - D_small)
shift_split = abs(split_slab - (lev_small[2] - lev_small[1]))
assert shift_D < 1e-4 and shift_split < 1e-4

# ---------- thick-barrier law for the tunnelling element ----------
q_max = np.sqrt(2 * mass_z * barrier / H2M)


def matching(q):
    return q / np.tan(q * well) + np.sqrt(max(q_max**2 - q**2, 0.0))


q = brentq(matching, np.pi / (2 * well), min(q_max, 0.999 * np.pi / well))
kappa = np.sqrt(q_max**2 - q**2)


def thick_D(b):
    return (2 * H2M * kappa**2 * q**2 * np.exp(-kappa * b)
            / (mass_z * (q**2 + kappa**2) * (1 + kappa * well)))


table = []
# corrections to the law fall with thickness, so the thinnest film is looser
for b, tol in ((20.0, 0.06), (30.0, 0.01), (40.0, 0.01)):
    numeric = surface_pair(*slab(b))[0]
    assert abs(thick_D(b) / numeric - 1) < tol
    table.append((b, numeric, thick_D(b)))

# ---------- four-state model: spin, minimum, perturbations ----------


def model(k, tunnel, bias=0.0, warp=0.0):
    s_t = np.sin(angle) * px - np.cos(angle) * py
    return (H2M * k**2 / (2 * mass) * np.eye(4)
            + np.kron(pz, alpha * k * s_t + bias * one + warp * k**3 * pz)
            + tunnel * np.kron(px, one))


_, vec = np.linalg.eigh(model(k_ex, D))
s_t = np.sin(angle) * px - np.cos(angle) * py
density = vec[:, :2] @ vec[:, :2].conj().T
top_spin = np.trace(density @ np.kron((one + pz) / 2, s_t)).real
bottom_spin = np.trace(density @ np.kron((one - pz) / 2, s_t)).real
assert abs(top_spin + 2 * alpha * k_ex / split_ex) < 1e-10
assert abs(top_spin + bottom_spin) < 1e-10


def lowest(k, tunnel=D):
    return np.linalg.eigvalsh(model(k, tunnel))[0]


threshold = mass * alpha**2 / H2M
assert threshold > D
k_min = np.sqrt((mass * alpha / H2M)**2 - (D / alpha)**2)
e_min = -threshold / 2 - D**2 / (2 * threshold)
found = minimize_scalar(lowest, bounds=(0.0, 0.2), method="bounded",
                        options={"xatol": 1e-9})
assert abs(found.x - k_min) < 1e-5 and abs(found.fun - e_min) < 1e-9
strong = 1.5 * threshold
assert all(lowest(k, strong) > lowest(0.0, strong)
           for k in np.linspace(0.002, 0.2, 100))

U = 0.005                    # half the diagonal energy difference, top minus bottom state
root_plus = np.sqrt((alpha * k_ex + U)**2 + D**2)
root_minus = np.sqrt((alpha * k_ex - U)**2 + D**2)
biased = np.linalg.eigvalsh(model(k_ex, D, bias=U)) - H2M * k_ex**2 / (2 * mass)
assert np.allclose(biased, [-root_plus, -root_minus, root_minus, root_plus])
at_zero = np.linalg.eigvalsh(model(0.0, D, bias=U))
assert abs(at_zero[1] - at_zero[0]) < 1e-12
lev_bias = slab_levels(hz, odd, k_ex, bias=U / shape)
assert abs((lev_bias[3] - lev_bias[0]) / (2 * root_plus) - 1) < 0.03
assert abs((lev_bias[2] - lev_bias[1]) / (2 * root_minus) - 1) < 0.03

warp = 50.0                  # trial cubic coefficient, eV angstrom^3
warped = np.linalg.eigvalsh(model(k_ex, D, warp=warp))
split_warp = warped[2] - warped[1]
assert abs(split_warp - 2 * np.sqrt(split_ex**2 / 4 + (warp * k_ex**3)**2)) < 1e-10

# bulk in-plane mass half the surface mass: the barrier rises with k
rise = H2M * k_ex**2 / (2 * mass)
D_raised = surface_pair(*slab(b_film, barrier + rise))[0]
assert D_raised < D
thermal = const.k * 300 / const.e
lifetime_fs = 100.0
broadening = const.hbar / (lifetime_fs * 1e-15) / const.e

# ---------- numbers for the text ----------
print(f"hbar^2/m_e = {H2M:.4f} eV angstrom^2")
print(f"allowed terms: order k^0 {n_const}, order k^1 {n_linear}")
print(f"alpha (chosen) = {alpha:.2f} eV angstrom")
print(f"in-plane mass (chosen) = {mass:.2f} m_e")
print(f"mass along z (chosen) = {mass_z:.2f} m_e")
print(f"surface well width = {well:.1f} angstrom")
print(f"barrier width = {b_film:.1f} angstrom")
print(f"film thickness = {b_film + 2 * well:.1f} angstrom")
print(f"barrier height = {barrier:.2f} eV")
print(f"Rashba profile strength = {lam:.4f} eV angstrom")
print(f"well wavenumber q = {q:.4f} 1/angstrom")
print(f"decay constant kappa = {kappa:.4f} 1/angstrom")
print(f"even surface level = {e_slab[0]:.5f} eV")
print(f"odd surface level = {e_slab[1]:.5f} eV")
print(f"next slab level = {e_slab[2]:.5f} eV")
print(f"tunnelling element D = {D:.5f} eV")
print(f"splitting at k=0, 2D = {2 * D:.5f} eV")
for b, numeric, law in table:
    print(f"barrier {b:.0f} angstrom: D slab {numeric:.6f}, law {law:.6f} eV")
print(f"basis 80 to {n_basis}: shift of D = {shift_D:.1e} eV")
print(f"basis 80 to {n_basis}: shift of splitting = {shift_split:.1e} eV")
print(f"example k = {k_ex:.3f} 1/angstrom")
print(f"alpha k = {alpha * k_ex:.5f} eV")
print(f"splitting, formula = {split_ex:.5f} eV")
print(f"splitting, formula = {split_ex / HARTREE:.6f} hartree")
print(f"splitting, full slab = {split_slab:.5f} eV")
print(f"formula minus slab = {split_ex - split_slab:.6f} eV")
print(f"splitting without tunnelling = {2 * alpha * k_ex:.5f} eV")
print(f"crossover k = D/alpha = {D / alpha:.5f} 1/angstrom")
print(f"spin in top basis state, lower doublet = {top_spin:.4f} (units hbar/2)")
print(f"spin in bottom basis state, lower doublet = {bottom_spin:.4f} (units hbar/2)")
print(f"ring threshold m alpha^2 = {threshold:.5f} eV")
print(f"ring minimum k0, four-state = {k_min:.5f} 1/angstrom")
print(f"energy at ring minimum, four-state = {e_min:.5f} eV")
print(f"energy at k=0, lower band = {-D:.5f} eV")
print(f"kinetic energy at example k = {rise:.5f} eV")
print(f"common shift from distant levels = {common_shift:.6f} eV")
print(f"trial warping coefficient = {warp:.0f} eV angstrom^3")
print(f"splitting with warping = {split_warp:.5f} eV")
print(f"D with barrier raised by kinetic energy = {D_raised:.5f} eV")
print(f"top minus bottom basis-state energy 2U = {2 * U:.3f} eV")
print(f"doublet gap from U, four-state = {root_plus - root_minus:.5f} eV")
print(f"lower doublet gap from U, slab = {lev_bias[1] - lev_bias[0]:.5f} eV")
print(f"upper doublet gap from U, slab = {lev_bias[3] - lev_bias[2]:.5f} eV")
print(f"thermal energy at 300 K = {thermal:.5f} eV")
print(f"chosen lifetime = {lifetime_fs:.0f} fs")
print(f"broadening hbar/lifetime = {broadening:.5f} eV")
print("verified")
```

It prints:

```
hbar^2/m_e = 7.6200 eV angstrom^2
allowed terms: order k^0 2, order k^1 1
alpha (chosen) = 0.50 eV angstrom
in-plane mass (chosen) = 0.70 m_e
mass along z (chosen) = 0.50 m_e
surface well width = 6.0 angstrom
barrier width = 20.0 angstrom
film thickness = 32.0 angstrom
barrier height = 1.00 eV
Rashba profile strength = 0.8793 eV angstrom
well wavenumber q = 0.3313 1/angstrom
decay constant kappa = 0.1466 1/angstrom
even surface level = 0.82228 eV
odd surface level = 0.85425 eV
next slab level = 1.28476 eV
tunnelling element D = 0.01598 eV
splitting at k=0, 2D = 0.03197 eV
barrier 20 angstrom: D slab 0.015984, law 0.015523 eV
barrier 30 angstrom: D slab 0.003594, law 0.003582 eV
barrier 40 angstrom: D slab 0.000827, law 0.000827 eV
basis 80 to 160: shift of D = 8.2e-08 eV
basis 80 to 160: shift of splitting = 4.6e-07 eV
example k = 0.050 1/angstrom
alpha k = 0.02500 eV
splitting, formula = 0.05935 eV
splitting, formula = 0.002181 hartree
splitting, full slab = 0.05907 eV
formula minus slab = 0.000273 eV
splitting without tunnelling = 0.05000 eV
crossover k = D/alpha = 0.03197 1/angstrom
spin in top basis state, lower doublet = -0.8425 (units hbar/2)
spin in bottom basis state, lower doublet = 0.8425 (units hbar/2)
ring threshold m alpha^2 = 0.02297 eV
ring minimum k0, four-state = 0.03298 1/angstrom
energy at ring minimum, four-state = -0.01705 eV
energy at k=0, lower band = -0.01598 eV
kinetic energy at example k = 0.01361 eV
common shift from distant levels = -0.000481 eV
trial warping coefficient = 50 eV angstrom^3
splitting with warping = 0.06065 eV
D with barrier raised by kinetic energy = 0.01532 eV
top minus bottom basis-state energy 2U = 0.010 eV
doublet gap from U, four-state = 0.00839 eV
lower doublet gap from U, slab = 0.00870 eV
upper doublet gap from U, slab = 0.00793 eV
thermal energy at 300 K = 0.02585 eV
chosen lifetime = 100 fs
broadening hbar/lifetime = 0.00658 eV
verified
```
